**Fowler–Nordheim current from a direct sum over the Fermi sphere**

The program examines $J=[q^3m_t/(16\pi^2\hbar m_x\phi)]F^2e^{-B/F}$, with $B=4\sqrt{2m_x}\phi^{3/2}/(3\hbar q)$. Here $F$ is the oxide field, $\phi$ the barrier above the Fermi level, and $m_x$ and $m_t$ the oxide masses along the field and parallel to the interface. It integrates the current over the emitter's Fermi sphere with a numerical WKB action, for three parallel masses and three fields. It asserts the prefactor with its first correction, the upper bound, the mean emission depth, the mass ratio and the slope of the field plot. An Airy-function solution checks the exponent and the interface factor. For a rough aluminium–SiO₂ example at 10 MV/cm, the closed form gives $4.76\times10^{-4}$ A/cm² and the integral $4.58\times10^{-4}$ A/cm². The output also sizes neglected effects; the image force and a two-band oxide each change the tunnelling exponential by more than a factor of ten.

## Numerical verification

```python
"""
Zero-temperature Fowler-Nordheim current through a triangular oxide barrier.

Result under test:
    J = q^3 m_t F^2 / (16 pi^2 hbar m_x phi) * exp(-B/F)
    B = 4 sqrt(2 m_x) phi^(3/2) / (3 hbar q)
F    oxide field               phi  barrier above the emitter Fermi level
m    emitter mass              E_F  emitter Fermi energy
m_x  oxide mass along field    m_t  oxide mass parallel to the interface
d    hbar q F / (2 sqrt(2 m_x phi)), energy scale of the transmission
The parallel wavevector is conserved. The closed form is compared with a
direct integral over the Fermi sphere using a numerical WKB action.
Inputs and currents are in SI units inside the program, except Q_bd in C/cm2.
"""
import numpy as np
from scipy.constants import e as q, hbar, m_e, epsilon_0, k as k_B, pi
from scipy.integrate import quad, simpson
from scipy.special import airy

eV, nm, MVcm = q, 1e-9, 1e8
m = m_e
m_x = 0.42 * m_e
phi = 3.2 * eV
E_F = 11.7 * eV
F0 = 10 * MVcm
t_ox = 8 * nm
k_F = np.sqrt(2 * m * E_F) / hbar


def fn_slope(barrier=phi):
    return 4 * np.sqrt(2 * m_x) * barrier**1.5 / (3 * hbar * q)


def energy_scale(F):
    return hbar * q * F / (2 * np.sqrt(2 * m_x * phi))


def fn_current(F, m_t, barrier=phi):
    pre = q**3 * m_t / (16 * pi**2 * hbar * m_x * barrier)
    return pre * F**2 * np.exp(-fn_slope(barrier) / F)


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def sphere_current(F, m_t, n=300):
    """Current and mean depth E_F - W, summed over the Fermi sphere."""
    u, w = unit_gauss(n)
    k = k_F * u[:, None]
    cosine = u[None, :]
    k_normal = k * cosine
    k_par2 = k**2 * (1 - cosine**2)
    energy = hbar**2 * k**2 / (2 * m)
    kappa2_start = (2 * m_x * (E_F + phi - energy) / hbar**2
                    + m_x / m_t * k_par2)
    kappa2_drop = 2 * m_x * q * F / hbar**2
    x_turn = kappa2_start / kappa2_drop
    action = np.zeros_like(x_turn)
    for s, ws in zip(*unit_gauss(8)):
        x = x_turn * (1 - s**2)      # removes the square-root endpoint
        action += ws * 2 * s * x_turn * np.sqrt(
            kappa2_start - kappa2_drop * x)
    weight = (2 * q / (2 * pi)**3 * 2 * pi * k**2 * hbar * k_normal / m
              * np.exp(-2 * action) * k_F * w[:, None] * w[None, :])
    depth = E_F - energy + hbar**2 * k_par2 / (2 * m_t)
    total = weight.sum()
    return total, (weight * depth).sum() / total


def airy_transmission(F, thickness=None):
    """Exact transmission at the Fermi energy, normal incidence.
    thickness=None: the oxide ramp continues without an anode."""
    length = (hbar**2 / (2 * m_x * q * F))**(1 / 3)
    z0 = phi / (q * F * length)
    if thickness is None:
        c_ai, c_bi = 1j, 1.0
        flux_out = 1 / (pi * length * m_x)
    else:
        k_anode = np.sqrt(2 * m * (E_F + q * F * thickness)) / hbar
        ai, aip, bi, bip = airy(z0 - thickness / length)
        slope = -length * 1j * k_anode * m_x / m
        c_ai = pi * (bip - bi * slope)
        c_bi = pi * (ai * slope - aip)
        flux_out = k_anode / m
    ai, aip, bi, bip = airy(z0)
    psi = c_ai * ai + c_bi * bi
    dpsi = -(c_ai * aip + c_bi * bip) / length
    incident = (psi + dpsi * m / (m_x * 1j * k_F)) / 2
    return flux_out / (k_F / m * abs(incident)**2)


def image_exponent(F, eps_r):
    """WKB exponent with the classical image force included."""
    c = q**2 / (16 * pi * epsilon_0 * eps_r)
    root = np.sqrt(phi**2 - 4 * q * F * c)
    x2 = (phi + root) / (2 * q * F)
    x1 = c / (q * F * x2)
    half, mid = (x2 - x1) / 2, (x2 + x1) / 2

    def integrand(a):
        x = mid - half * np.cos(a)
        return half**2 * np.sin(a)**2 / np.sqrt(x) / nm**1.5
    value = quad(integrand, 0, pi, limit=200)[0] * nm**1.5
    return 2 * np.sqrt(2 * m_x * q * F) / hbar * value


# ---- closed form against the Fermi-sphere integral ----
fields = np.array([8, 10, 12]) * MVcm
sphere = {}
for m_t in (m_x, 0.7 * m_e, m):
    for F in fields:
        J_num, depth = sphere_current(F, m_t)
        sphere[(m_t, F)] = (J_num, depth)
        ratio = J_num / fn_current(F, m_t)
        delta = energy_scale(F) / phi
        assert ratio < 1                       # closed form is a bound
        assert abs(ratio - (1 - 1.5 * delta)) < 6 * delta**2
        # relative correction to the mean depth is of order delta
        assert abs(depth / (2 * energy_scale(F)) - 1) < 2 * delta
J_iso, mean_depth = sphere[(m_x, F0)]
J_matched = sphere[(m, F0)][0]
assert abs(J_matched / J_iso / (m / m_x) - 1) < 1e-3
J_fine = sphere_current(F0, m_x, 400)[0]
assert abs(J_fine / J_iso - 1) < 1e-8          # quadrature converged

# first correction coefficient in the weak-field limit (thick oxide)
F_weak = 2 * MVcm
delta_weak = energy_scale(F_weak) / phi
coefficient = (1 - sphere_current(F_weak, m_x)[0]
               / fn_current(F_weak, m_x)) / delta_weak
assert abs(coefficient - 1.5) < 0.05           # remainder is O(delta)

# slope of ln(J/F^2) against 1/F from the numerical currents
y = [np.log(sphere[(m_x, F)][0] / F**2) for F in fields]
B_num = -(y[2] - y[0]) / (1 / fields[2] - 1 / fields[0])
B = fn_slope()
assert abs(B_num / B - 1) < 0.005

# ---- exact wave solution against the bare WKB exponential ----
kappa0 = np.sqrt(2 * m_x * phi) / hbar
speed_ratio = kappa0 * m / (k_F * m_x)
matching = 4 * speed_ratio / (1 + speed_ratio**2)
for F in fields:
    exact_over_wkb = airy_transmission(F) / np.exp(-B / F)
    assert abs(exact_over_wkb / matching - 1) < 0.05
T_wkb = np.exp(-B / F0)
interface_factor = airy_transmission(F0) / T_wkb

# ---- sizes of neglected effects for the example ----
d = energy_scale(F0)
J0 = fn_current(F0, m_x)
kT = k_B * 300
eps = np.linspace(-0.99 * phi, 4 * eV, 40001)
T_eps = np.exp(-B / F0 * (1 + eps / phi)**1.5)
cold = simpson(np.maximum(eps, 0) / eV * T_eps, x=eps / eV)
warm = simpson(kT / eV * np.logaddexp(0, eps / kT) * T_eps, x=eps / eV)
thermal_factor = warm / cold
p = pi * kT / d
assert abs(thermal_factor / (p / np.sin(p)) - 1) < 0.02

assert abs(image_exponent(F0, 1e7) / (B / F0) - 1) < 1e-3
eps_optical = 2.15
image_factor = np.exp(B / F0 - image_exponent(F0, eps_optical))

gap = 9.0 * eV
two_band = quad(lambda U: np.sqrt(U * (1 - U * eV / gap)), 0, phi / eV)[0]
one_band = quad(np.sqrt, 0, phi / eV)[0]
band_factor = np.exp(B / F0 * (1 - two_band / one_band))

thick = np.linspace(7, 9, 401) * nm
anode = np.array([airy_transmission(F0, t) for t in thick])
anode = anode / airy_transmission(F0)
assert abs(anode.mean() - 1) < 0.1             # oscillates about no anode

barrier_factor = fn_current(F0, m_x, phi - 0.1 * eV) / J0
eps_static = 3.9
trapped = 1e16                                 # electrons per m^2
field_loss = q * trapped / (2 * eps_static * epsilon_0)
assert phi / (q * (F0 - field_loss)) < t_ox / 2  # exit before the sheet
trap_factor = fn_current(F0 - field_loss, m_x) / J0
Q_bd = 10.0                                    # C/cm2, rough size

# ---- output ----
print(f"Barrier height phi: {phi/eV:.2f} eV")
print(f"Oxide mass m_x: {m_x/m_e:.2f} electron masses")
print(f"Emitter Fermi energy: {E_F/eV:.1f} eV")
print(f"Oxide thickness: {t_ox/nm:.1f} nm")
print(f"Oxide field F: {F0/MVcm:.1f} MV/cm")
print(f"Oxide voltage drop: {F0*t_ox:.2f} V")
print(f"Tunnelling distance phi/(qF): {phi/(q*F0)/nm:.2f} nm")
print(f"Decay constant at emitter: {kappa0*nm:.3f} 1/nm")
print(f"Energy scale d: {d/eV:.4f} eV")
print(f"Ratio d/phi: {d/phi:.4f}")
print(f"Slope constant B: {B/MVcm:.2f} MV/cm")
print(f"Exponent B/F: {B/F0:.3f}")
print(f"WKB transmission at Fermi level: {T_wkb:.3e}")
A_iso = q**3 / (16 * pi**2 * hbar * phi)
print(f"Prefactor A, isotropic oxide: {A_iso:.4e} A/V^2")
print(f"A F^2, isotropic oxide: {A_iso*F0**2/1e4:.3e} A/cm2")
print(f"J closed form, isotropic oxide: {J0/1e4:.3e} A/cm2")
print(f"J closed form, isotropic oxide: {J0:.3e} A/m2")
print(f"J Fermi-sphere integral, isotropic: {J_iso/1e4:.3e} A/cm2")
print(f"J closed form, m_t = m: {fn_current(F0, m)/1e4:.3e} A/cm2")
print(f"J Fermi-sphere integral, m_t = m: {J_matched/1e4:.3e} A/cm2")
print(f"Ratio of the two integrals: {J_matched/J_iso:.4f}")
print(f"Mass ratio m/m_x: {m/m_x:.4f}")
print(f"Integral / closed form: {J_iso/J0:.4f}")
print(f"First-order estimate 1-1.5 d/phi: {1-1.5*d/phi:.4f}")
print(f"Correction coefficient at 2 MV/cm: {coefficient:.3f}")
print(f"Mean emission depth, integral: {mean_depth/eV:.4f} eV")
print(f"Leading-order mean depth 2d: {2*d/eV:.4f} eV")
for F in fields:
    print(f"At {F/MVcm:.0f} MV/cm: closed {fn_current(F, m_x)/1e4:.3e}, "
          f"integral {sphere[(m_x, F)][0]/1e4:.3e} A/cm2")
print(f"B from slope of integrated currents: {B_num/MVcm:.2f} MV/cm")
print(f"Exact / WKB transmission, no anode: {interface_factor:.3f}")
print(f"Interface matching estimate: {matching:.3f}")
print(f"Factor on J from 300 K: {thermal_factor:.3f}")
print(f"Optical permittivity used (rough): {eps_optical:.2f}")
print(f"Factor on exponential from image force: {image_factor:.1f}")
print(f"Oxide gap used (rough): {gap/eV:.1f} eV")
print(f"Factor on exponential from two-band oxide: {band_factor:.1f}")
print(f"Anode factor on Fermi-level normal transmission, 7 to 9 nm: {anode.min():.3f} "
      f"to {anode.max():.3f}")
print(f"Factor on J for phi lower by 0.1 eV: {barrier_factor:.2f}")
print(f"Static permittivity used (rough): {eps_static:.1f}")
print(f"Trapped electrons at mid-oxide: {trapped/1e4:.1e} 1/cm2")
print(f"Emitter field loss from trapping: {field_loss/MVcm:.3f} MV/cm")
print(f"Factor on J from trapping: {trap_factor:.3f}")
print(f"Breakdown charge used (rough): {Q_bd:.0f} C/cm2")
print(f"Time to that charge at J: {Q_bd/(J0/1e4)/3600:.1f} h")
print("success")
```

Printed output:

```
Barrier height phi: 3.20 eV
Oxide mass m_x: 0.42 electron masses
Emitter Fermi energy: 11.7 eV
Oxide thickness: 8.0 nm
Oxide field F: 10.0 MV/cm
Oxide voltage drop: 8.00 V
Tunnelling distance phi/(qF): 3.20 nm
Decay constant at emitter: 5.939 1/nm
Energy scale d: 0.0842 eV
Ratio d/phi: 0.0263
Slope constant B: 253.41 MV/cm
Exponent B/F: 25.341
WKB transmission at Fermi level: 9.873e-12
Prefactor A, isotropic oxide: 4.8170e-07 A/V^2
A F^2, isotropic oxide: 4.817e+07 A/cm2
J closed form, isotropic oxide: 4.756e-04 A/cm2
J closed form, isotropic oxide: 4.756e+00 A/m2
J Fermi-sphere integral, isotropic: 4.582e-04 A/cm2
J closed form, m_t = m: 1.132e-03 A/cm2
J Fermi-sphere integral, m_t = m: 1.091e-03 A/cm2
Ratio of the two integrals: 2.3810
Mass ratio m/m_x: 2.3810
Integral / closed form: 0.9635
First-order estimate 1-1.5 d/phi: 0.9605
Correction coefficient at 2 MV/cm: 1.476
Mean emission depth, integral: 0.1624 eV
Leading-order mean depth 2d: 0.1684 eV
At 8 MV/cm: closed 5.396e-07, integral 5.236e-07 A/cm2
At 10 MV/cm: closed 4.756e-04, integral 4.582e-04 A/cm2
At 12 MV/cm: closed 4.676e-02, integral 4.474e-02 A/cm2
B from slope of integrated currents: 253.07 MV/cm
Exact / WKB transmission, no anode: 1.953
Interface matching estimate: 1.955
Factor on J from 300 K: 1.180
Optical permittivity used (rough): 2.15
Factor on exponential from image force: 11.7
Oxide gap used (rough): 9.0 eV
Factor on exponential from two-band oxide: 18.2
Anode factor on Fermi-level normal transmission, 7 to 9 nm: 0.697 to 1.401
Factor on J for phi lower by 0.1 eV: 3.35
Static permittivity used (rough): 3.9
Trapped electrons at mid-oxide: 1.0e+12 1/cm2
Emitter field loss from trapping: 0.232 MV/cm
Factor on J from trapping: 0.523
Breakdown charge used (rough): 10 C/cm2
Time to that charge at J: 5.8 h
success
```
